# Finding the asymmetry parameter from nuclear quadrupole resonance lines: a numerical check

```python
"""
Nuclear quadrupole resonance: what do the line positions tell?

Result under test, with C = e Q V_zz (an energy), eta the asymmetry parameter,
v_k = V_kk / V_zz and rho = sqrt(1 + eta^2/3):
  spin 3/2: one zero-field line at |C| rho / 2, so C and eta are not separated;
            a field along principal axis k (Zeeman term -b I_k) splits the line,
            and the splittings for k = x and k = y give eta;
  spin 5/2: two adjacent-level lines p >= q give |C| and eta uniquely.
Reference values come from diagonalizing the full spin Hamiltonian.
Energies are in neV.
"""
import numpy as np
from scipy import constants as const


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]


def gradient_ratios(eta):
    return np.array([-(1 - eta) / 2, -(1 + eta) / 2, 1.0])


def quadrupole_hamiltonian(spin, coupling, eta):
    ops = spin_matrices(spin)
    total = sum(v * op @ op for v, op in zip(gradient_ratios(eta), ops))
    return coupling / (2 * spin * (2 * spin - 1)) * total


def doublet_levels(spin, coupling, eta):
    """Ascending doublet energies; checks the twofold degeneracy."""
    energies = np.linalg.eigvalsh(quadrupole_hamiltonian(spin, coupling, eta))
    pairs = energies.reshape(-1, 2)
    assert np.allclose(pairs[:, 0], pairs[:, 1], atol=1e-9 * abs(coupling))
    return pairs.mean(axis=1)


def adjacent_lines(coupling, eta):
    """Spin 5/2: larger and smaller adjacent-level line."""
    gaps = np.diff(doublet_levels(2.5, coupling, eta))
    return max(gaps), min(gaps)


def invert_spin_five_halves(p, q):
    """Return S, P, |C| and eta^2 from the two lines."""
    s = p * p + p * q + q * q
    prod = (2 * p + q) * (p - q) * (p + 2 * q) / 27
    roots = np.roots([1, 0, -100 * s / 21, -100 * prod])
    c = max(roots.real)
    return s, prod, c, 400 * s / (21 * c * c) - 3


def doublet_strength(spin, eta, low, high, axis):
    """Sum of |<high|I_axis|low>|^2 over both members of each doublet."""
    vectors = np.linalg.eigh(quadrupole_hamiltonian(spin, 1.0, eta))[1]
    lower = vectors[:, 2 * low:2 * low + 2]
    upper = vectors[:, 2 * high:2 * high + 2]
    element = upper.conj().T @ spin_matrices(spin)[axis] @ lower
    return np.sum(abs(element) ** 2)


def zeeman_lines(coupling, eta, b, field_axis, rf_axis):
    """Spin 3/2 lines between the split doublets that the rf field drives."""
    ops = spin_matrices(1.5)
    h = quadrupole_hamiltonian(1.5, coupling, eta) - b * ops[field_axis]
    energies, vectors = np.linalg.eigh(h)
    element = abs(vectors.conj().T @ ops[rf_axis] @ vectors) ** 2
    lines = [energies[u] - energies[l] for u in (2, 3) for l in (0, 1)
             if element[u, l] > 1e-9]
    assert len(lines) == 2
    return min(lines), max(lines)


# ---- spin 3/2 in zero field: line position and strengths
for coupling in (200.0, -70.0):
    for eta in np.linspace(0, 1, 11):
        gap = np.diff(doublet_levels(1.5, coupling, eta))[0]
        assert abs(gap - abs(coupling) / 2 * np.sqrt(1 + eta**2 / 3)) < 1e-9
for eta in np.linspace(0, 1, 11):
    for k in range(3):
        expected = 2 * (1 - gradient_ratios(eta)[k]**2 / (1 + eta**2 / 3))
        assert abs(doublet_strength(1.5, eta, 0, 1, k) - expected) < 1e-9

# ---- spin 3/2 in a field along each principal axis
for coupling in (200.0, -200.0):
    for eta in (0.2, 0.45, 0.6, 0.9):
        rho = np.sqrt(1 + eta**2 / 3)
        center = abs(coupling) * rho / 2
        for b in (0.2, 2.0):
            differences = []
            for k in range(3):
                shift = 2 * abs(coupling * gradient_ratios(eta)[k]) * b
                low, high = zeeman_lines(coupling, eta, b, k, k)
                assert abs(low**2 - (center**2 - shift + 4 * b * b)) < 1e-7
                assert abs(high**2 - (center**2 + shift + 4 * b * b)) < 1e-7
                differences.append(high**2 - low**2)
                if b < 1:  # weak field: neglected terms are of order (b/center)^2
                    first_order = 2 * abs(gradient_ratios(eta)[k]) / rho
                    assert abs((high - low) / (2 * b) - first_order) < 5e-5
                for other in range(3):
                    if other != k:
                        low, high = zeeman_lines(coupling, eta, b, k, other)
                        assert abs(high - low - 2 * b) < 1e-9
            dx, dy, _ = differences
            assert abs((dy - dx) / (dy + dx) - eta) < 1e-7

# ---- spin 5/2: secular cubic, unique inversion, ratio, third line
eta_grid = np.linspace(0, 1, 41)
ratios, third_relative = [], []
for eta in eta_grid:
    reduced = 20 * doublet_levels(2.5, 1.0, eta)
    cubic = [1, 0, -7 * (3 + eta**2), -20 * (1 - eta**2)]
    assert np.allclose(np.poly(reduced), cubic, atol=1e-9)
    for coupling in (200.0, -70.0):
        p, q = adjacent_lines(coupling, eta)
        _, _, c_found, eta2_found = invert_spin_five_halves(p, q)
        assert abs(c_found - abs(coupling)) < 1e-6
        assert abs(eta2_found - eta**2) < 1e-7
    ratios.append(p / q)
    strength = {pair: sum(doublet_strength(2.5, eta, *pair, k) for k in range(3))
                for pair in ((0, 1), (1, 2), (0, 2))}
    third_relative.append(strength[0, 2] / min(strength[0, 1], strength[1, 2]))
assert np.all(np.diff(ratios) < 0)
assert abs(ratios[0] - 2) < 1e-9 and abs(ratios[-1] - 1) < 1e-9
assert third_relative[0] < 1e-12 and max(third_relative) < 0.2

# ---- worked example with round model parameters
gradient = 100.0      # e V_zz in eV/angstrom^2
moment = 2.0e-9       # Q in angstrom^2
eta = 0.6
b = 2.0               # Zeeman energy hbar gamma B in neV
C = gradient * moment * 1e9
to_mhz = 1e-9 * const.e / const.h * 1e-6
rho = np.sqrt(1 + eta**2 / 3)
line = np.diff(doublet_levels(1.5, C, eta))[0]
rival = C * rho
rival_line = np.diff(doublet_levels(1.5, rival, 0.0))[0]
assert abs(line - rival_line) < 1e-9

print(f"e V_zz = {gradient:.0f} eV/angstrom^2")
print(f"Q = {moment:.1e} angstrom^2")
print(f"eta = {eta:.1f}")
print(f"C_Q = {C:.1f} neV = {C * to_mhz:.3f} MHz")
print(f"rho = {rho:.5f}")
print("Spin 3/2, zero field")
print(f"  line = {line:.4f} neV = {line * to_mhz:.3f} MHz")
print(f"  axial rival: C_Q = {rival:.4f} neV, line = {rival_line:.4f} neV")
for k, name in enumerate("xyz"):
    print(f"  strength, rf along {name} = {doublet_strength(1.5, eta, 0, 1, k):.4f}")
print(f"Spin 3/2 with Zeeman energy b = {b:.1f} neV, rf along the field")
found = []
for k, name in enumerate("xy"):
    low, high = zeeman_lines(C, eta, b, k, k)
    found.append(high**2 - low**2)
    approx = 2 * b * abs(gradient_ratios(eta)[k]) / rho
    print(f"  field along {name}: lines {low:.4f} and {high:.4f} neV")
    print(f"    half separation = {(high - low) / 2:.4f} neV")
    print(f"    first-order half separation = {approx:.4f} neV")
    print(f"    difference of squares D_{name} = {found[-1]:.3f} neV^2")
eta_zeeman = (found[1] - found[0]) / (found[1] + found[0])
print(f"  eta from D_x and D_y = {eta_zeeman:.4f}")
print(f"  C_Q from line and this eta = {2 * line / np.sqrt(1 + eta_zeeman**2 / 3):.3f} neV")

p, q = adjacent_lines(C, eta)
p_rival, q_rival = adjacent_lines(rival, 0.0)
assert abs(p / q - p_rival / q_rival) > 0.1
s, prod, c_found, eta2_found = invert_spin_five_halves(p, q)
print("Spin 5/2, zero field")
print("  reduced levels x =", " ".join(f"{x:.4f}" for x in 20 * doublet_levels(2.5, 1.0, eta)))
print(f"  upper line p = {p:.4f} neV = {p * to_mhz:.3f} MHz")
print(f"  lower line q = {q:.4f} neV = {q * to_mhz:.3f} MHz")
print(f"  ratio p/q = {p / q:.4f}")
print(f"  axial rival: p = {p_rival:.4f} neV, q = {q_rival:.4f} neV")
print(f"  S = {s:.3f} neV^2, P = {prod:.2f} neV^3")
print(f"  C_Q from the cubic = {c_found:.3f} neV")
print(f"  eta from the lines = {np.sqrt(eta2_found):.4f}")
third = sum(doublet_strength(2.5, eta, 0, 2, k) for k in range(3))
upper = sum(doublet_strength(2.5, eta, 1, 2, k) for k in range(3))
lower = sum(doublet_strength(2.5, eta, 0, 1, k) for k in range(3))
print(f"  third line at p + q = {p + q:.4f} neV")
print(f"  strengths summed over rf axes: p {upper:.3f}, q {lower:.3f}, p+q {third:.3f}")
print(f"  largest third/weaker strength ratio, eta 0 to 1 = {max(third_relative):.3f}")
print("Spin 5/2 ratio p/q against eta")
for value in (0.0, 0.2, 0.4, 0.6, 0.8, 1.0):
    big, small = adjacent_lines(C, value)
    print(f"  eta = {value:.1f}: p/q = {big / small:.4f}")
print("no test failed")
```

Printed output:

```
e V_zz = 100 eV/angstrom^2
Q = 2.0e-09 angstrom^2
eta = 0.6
C_Q = 200.0 neV = 48.360 MHz
rho = 1.05830
Spin 3/2, zero field
  line = 105.8301 neV = 25.590 MHz
  axial rival: C_Q = 211.6601 neV, line = 105.8301 neV
  strength, rf along x = 1.9286
  strength, rf along y = 0.8571
  strength, rf along z = 0.2143
Spin 3/2 with Zeeman energy b = 2.0 neV, rf along the field
  field along x: lines 105.1475 and 106.6583 neV
    half separation = 0.7554 neV
    first-order half separation = 0.7559 neV
    difference of squares D_x = 320.000 neV^2
  field along y: lines 102.8397 and 108.8853 neV
    half separation = 3.0228 neV
    first-order half separation = 3.0237 neV
    difference of squares D_y = 1280.000 neV^2
  eta from D_x and D_y = 0.6000
  C_Q from line and this eta = 200.000 neV
Spin 5/2, zero field
  reduced levels x = -4.5505 -0.5513 5.1019
  upper line p = 56.5320 neV = 13.669 MHz
  lower line q = 39.9917 neV = 9.670 MHz
  ratio p/q = 1.4136
  axial rival: p = 63.4980 neV, q = 31.7490 neV
  S = 7056.000 neV^2, P = 12800.00 neV^3
  C_Q from the cubic = 200.000 neV
  eta from the lines = 0.6000
  third line at p + q = 96.5236 neV
  strengths summed over rf axes: p 4.965, q 6.191, p+q 0.263
  largest third/weaker strength ratio, eta 0 to 1 = 0.066
Spin 5/2 ratio p/q against eta
  eta = 0.0: p/q = 2.0000
  eta = 0.2: p/q = 1.9029
  eta = 0.4: p/q = 1.6728
  eta = 0.6: p/q = 1.4136
  eta = 0.8: p/q = 1.1842
  eta = 1.0: p/q = 1.0000
no test failed
```
